# Energy pumped by a moving magnet equals its interfacial Gilbert dissipation: a program that tests the result

```python
# RESULT UNDER TEST: a magnet with moving direction m(t) sends into a normal metal
# the energy current  I_E = hbar G_r |dm/dt|^2 / (4 pi),  equal to its interfacial
# Gilbert dissipation if this is the only metal it touches; with metal on both sides
# the dissipation equals the sum of the two energy currents.
# G = sum(1 - r_al r_ag* - t_al t_ag*), G_r = Re G, G_i = Im G;
# "al"/"ag": electron spin along / against m; r, t: amplitudes for leaving into the metal.
# Spin current into the metal: I_s = hbar/(4 pi) (G_r m x dm/dt + G_i dm/dt).
# Microscopic part in eV and nm, magnetization dynamics in SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import expit

hbar, e, kB, h = const.hbar, const.e, const.k, const.h
kin = hbar**2 / (2 * const.m_e) / e * 1e18          # hbar^2/2m in eV nm^2
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one = np.eye(2)

# ---------- exact scattering from a precessing film, solved in the rotating frame
mu, split, width = 5.0, 2.0, 0.30    # Fermi energy eV, exchange splitting eV, nm
theta = 0.6                          # cone angle of the test, rad


def reflect(eps, hw, angle, even=False):
    """Flux-normalized 2x2 reflection; far face: node (odd) or antinode (even)."""
    k = np.sqrt((eps + 0.5 * hw * np.array([1, -1])) / kin)
    field = split * np.array([np.sin(angle), 0, np.cos(angle)]) + [0, 0, hw]
    ham = -0.5 * np.einsum('i,ijk->jk', field, pauli)
    val, vec = np.linalg.eigh(ham)
    q = np.sqrt((eps - val) / kin + 0j)
    slope = q * np.tan(q * width) if even else -q / np.tan(q * width)
    mat = (vec * slope) @ vec.conj().T / np.sqrt(np.outer(k, k))
    return np.linalg.solve(1j * one + mat, 1j * one - mat)


def blocks(eps, hw, angle, is_open):
    odd = reflect(eps, hw, angle)
    if not is_open:
        return [odd]
    even = reflect(eps, hw, angle, True)      # film of width 2*width, two leads
    return [(even + odd) / 2, (even - odd) / 2]


def mixing(eps, is_open):
    return 1 - sum(b[0, 0] * np.conj(b[1, 1]) for b in blocks(eps, 0.0, 0.0, is_open))


def exact_currents(hw, is_open, kT=0.0):
    """Energy current / (hbar w^2) and spin current / (hbar w), out minus in."""
    if kT == 0:
        x, w = np.polynomial.legendre.leggauss(8)
        pts = np.concatenate([mu + hw * x / 2, mu - hw + hw * x / 2])
        wts = np.concatenate([w, w]) * hw / 2
    else:
        x, w = np.polynomial.legendre.leggauss(240)
        pts, wts = mu + 30 * kT * x, 30 * kT * w
    energy, spin = 0.0, np.zeros(3)
    for eps, wt in zip(pts, wts):
        lab = eps - mu + 0.5 * hw * np.array([1, -1])   # laboratory energies
        occ = (lab < 0).astype(float) if kT == 0 else expit(-lab / kT)
        out = sum(b @ np.diag(occ) @ b.conj().T for b in blocks(eps, hw, theta, is_open))
        diff = out - np.diag(occ)
        energy += wt * np.sum(lab * np.diag(diff).real)
        spin += wt * 0.5 * np.einsum('ijk,kj->i', pauli, diff).real
    return energy / (2 * np.pi * hw**2), spin / (2 * np.pi * hw)


m0 = np.array([np.sin(theta), 0, np.cos(theta)])
mdot0 = np.array([0, np.sin(theta), 0])                 # dm/dt divided by w
floquet = {}
for is_open in (False, True):
    G = mixing(mu, is_open)
    law = G.real * np.sin(theta)**2 / (4 * np.pi)
    err = [abs(exact_currents(hw, is_open)[0] / law - 1) for hw in (1e-3, 1e-4)]
    got, spin = exact_currents(1e-4, is_open)
    spin_law = (G.real * np.cross(m0, mdot0) + G.imag * mdot0) / (4 * np.pi)
    assert err[1] < 1e-3 and err[1] < 0.2 * err[0] + 1e-7   # error vanishes with w
    assert np.max(abs(spin - spin_law)) < 1e-3 * np.max(abs(spin_law))
    floquet[is_open] = (G, got, law)
r_open = blocks(mu, 0.0, 0.0, True)[0]
g_reflection_only = (1 - r_open[0, 0] * np.conj(r_open[1, 1])).real
assert abs(g_reflection_only / floquet[True][0].real - 1) > 0.05   # t term is needed

kT_test = 0.02                                          # thermal case, closed film
x, w = np.polynomial.legendre.leggauss(240)
weight = 30 * w * expit(30 * x) * expit(-30 * x)
g_thermal = sum(wt * mixing(mu + 30 * kT_test * xx, False).real
                for xx, wt in zip(x, weight))
hot = exact_currents(1e-4, False, kT_test)[0]
hot_law = g_thermal * np.sin(theta)**2 / (4 * np.pi)
assert abs(hot / hot_law - 1) < 1e-3

# ---------- noncircular motion: count the energy in every sideband (unit hbar w)
n_t = 128
phase = 2 * np.pi * np.arange(n_t) / n_t
path = np.array([0.3 * np.cos(phase), 0.15 * np.sin(phase) + 0.05 * np.cos(2 * phase),
                 np.ones(n_t)])
path /= np.linalg.norm(path, axis=0)
r_al, r_ag = np.diag(reflect(mu, 0.0, 0.0))
S_t = (0.5 * (r_al + r_ag) * one
       + 0.5 * (r_al - r_ag) * np.einsum('it,ijk->tjk', path, pauli))
order = np.fft.fftfreq(n_t, 1 / n_t)
prob = np.sum(abs(np.fft.fft(S_t, axis=0) / n_t)**2, axis=(1, 2))
grid = np.arange(-200, 200, 0.05)
side = 0.0
for n, p in zip(-order, prob):
    if abs(n) <= 16:
        side += p * np.sum(grid * (expit(-(grid - n) / 3) - expit(-grid / 3))) * 0.05
side /= 2 * np.pi
velocity = np.fft.ifft(1j * order * np.fft.fft(path, axis=1), axis=1).real
side_law = (1 - r_al * np.conj(r_ag)).real * np.mean(np.sum(velocity**2, axis=0)) / (4 * np.pi)
assert abs(side / side_law - 1) < 1e-6

# ---------- worked example: mixing conductance per area of a free-electron interface
E_F, U_al, U_ag = 5.0, 1.0, -1.0      # eV; majority spins point against m
d_nm = 5.0


def area_mixing(energy, thickness=None, n=20000):
    kf = np.sqrt(energy / kin)
    kx = (np.arange(n) + 0.5) * kf / n
    amp = []
    for U in (U_al, U_ag):
        q = np.sqrt(kx**2 - U / kin + 0j)
        if thickness is None:
            amp.append((kx - q) / (kx + q))
        else:                          # hard wall behind the film
            mat = -q / np.tan(q * thickness) / kx
            amp.append((1j - mat) / (1j + mat))
    return np.sum(kx * (1 - amp[0] * amp[1].conj())) * kf / n / (2 * np.pi)


g = area_mixing(E_F)                   # nm^-2
sharvin = E_F / kin / (4 * np.pi)
g_film = area_mixing(E_F, d_nm)
g_mean = np.mean([area_mixing(E_F, t) for t in np.linspace(20, 30, 201)])
assert abs(g_mean.real / g.real - 1) < 0.005    # thick films approach the interface value
T = 300.0
kT = kB * T / e
x, w = np.polynomial.legendre.leggauss(80)
g_hot = sum(20 * wt * expit(20 * xx) * expit(-20 * xx) * area_mixing(E_F + 20 * kT * xx).real
            for xx, wt in zip(x, w))

# ---------- magnetization dynamics with the pumped torque
gamma = abs(const.physical_constants['electron gyromag. ratio'][0])
Ms, d, freq, cone = 8e5, d_nm * 1e-9, 10e9, np.radians(5.0)
omega = 2 * np.pi * freq
gr, gi = g.real * 1e18, g.imag * 1e18
alpha = gamma * hbar * gr / (4 * np.pi * Ms * d)
beta = gamma * hbar * gi / (4 * np.pi * Ms * d)
B = omega / gamma + const.mu_0 * Ms * np.cos(cone)      # applied along film normal
scale = Ms * d                                          # J/m^2 per tesla


def motion(t_ns, y):
    m = y[:3]
    cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
    B_eff = np.array([0, 0, B - const.mu_0 * Ms * m[2]])
    left = scale / gamma * np.eye(3) - hbar / (4 * np.pi) * (gr * cross + gi * np.eye(3))
    v = np.linalg.solve(left / scale, -np.cross(m, B_eff))
    turn = (m[0] * v[1] - m[1] * v[0]) / (m[0]**2 + m[1]**2)
    pumped = hbar * gr / (4 * np.pi) * (v @ v) / scale
    return np.array([*v, turn, pumped]) * 1e-9


def magnetic_energy(m):                                 # divided by Ms*d, tesla
    return -B * m[2] + 0.5 * const.mu_0 * Ms * m[2]**2


start = [np.sin(cone), 0, np.cos(cone), 0, 0]
run = solve_ivp(motion, (0, 0.5), start, method='DOP853', rtol=1e-11, atol=1e-13)
assert run.success
end = run.y[:, -1]
lost = (magnetic_energy(np.array(start[:3])) - magnetic_energy(end[:3])) * scale
sent = end[4] * scale
assert abs(lost / sent - 1) < 1e-6
cone_end = np.arctan2(np.hypot(end[0], end[1]), end[2])
alpha_seen = -np.log(np.tan(cone_end / 2) / np.tan(cone / 2)) / end[3]
assert abs(alpha_seen / (alpha / (1 - beta)) - 1) < 1e-6

speed2 = (omega * np.sin(cone))**2
power = hbar * gr * speed2 / (4 * np.pi)
spin_z = hbar * gr * omega * np.sin(cone)**2 / (4 * np.pi)

# ---------- neglected: spin backflow, interface resistance and interface spin loss
# Rough platinum values. At a transparent interface the simple backflow factor
# load / (g_r + load) needs a load well below twice the Sharvin conductance.
# Neither load here meets this, so the reduced energy currents are not reliable estimates.
sigma, lam, d_pt = 5e6, 1.5e-9, 5e-9      # S/m, m, m
AR, delta = 1e-15, 1.0                    # interface ohm m^2, spin-loss parameter
unit = h / (2 * e**2)
load_pt = unit * sigma / lam * np.tanh(d_pt / lam)
char = unit * delta / AR
load_both = char * (load_pt + char * np.tanh(delta)) / (char + load_pt * np.tanh(delta))


def integrate_load(layers):
    """Spin load from the diffusion equation, outer free face to interface."""
    y = np.array([1.0, 0.0])              # accumulation, spin flow / 1e19 m^-2
    for thick, length, conductivity in layers:
        kap = unit * conductivity / 1e19
        sol = solve_ivp(lambda s, v: [thick * v[1] / kap, thick * kap * v[0] / length**2],
                        (0, 1), y, rtol=1e-10, atol=1e-12)
        y = sol.y[:, -1]
    return y[1] / y[0] * 1e19


pt_layer = (d_pt, lam, sigma)
skin = (1e-9, 1e-9 / delta, 1e-9 / AR)
assert abs(integrate_load([pt_layer]) / load_pt - 1) < 1e-6
assert abs(integrate_load([pt_layer, skin]) / load_both - 1) < 1e-6
back = load_pt / (gr + load_pt)
back_both = load_both / (gr + load_both)
alpha_bulk = 0.007                        # rough bulk damping of permalloy

print("TESTS (energy current in units of hbar w^2)")
print(f"test film: Fermi energy {mu:.1f} eV, splitting {split:.1f} eV, cone {theta:.1f} rad")
print(f"closed film width {width:.2f} nm, open film width {2*width:.2f} nm")
for is_open, name in ((False, "closed"), (True, "open")):
    G, got, law = floquet[is_open]
    print(f"{name} film: G_r = {G.real:.5f}, G_i = {G.imag:.5f}")
    print(f"{name} film: exact {got:.6f}, formula {law:.6f}")
print(f"open film, G_r without transmission term: {g_reflection_only:.5f}")
print(f"closed film at kT = {kT_test:.2f} eV: exact {hot:.6f}, formula {hot_law:.6f}")
print(f"noncircular motion: sideband sum {side:.7f}, formula {side_law:.7f}")
print("EXAMPLE INPUTS")
print(f"Fermi energy {E_F:.1f} eV; potentials along/against m {U_al:.1f}/{U_ag:.1f} eV")
print(f"film thickness {d_nm:.1f} nm; M_s {Ms/1e3:.0f} kA/m")
print(f"frequency {freq/1e9:.1f} GHz; cone angle {np.degrees(cone):.1f} degrees")
print(f"gamma = {gamma:.5e} rad/(s T)")
print("EXAMPLE RESULTS")
print(f"Sharvin conductance per spin = {sharvin:.3f} nm^-2")
print(f"g_r = {g.real:.3f} nm^-2; g_i = {g.imag:.3f} nm^-2")
print(f"applied field = {B:.4f} T")
print(f"interfacial damping alpha' = {alpha:.6f}")
print(f"reactive coefficient beta = {beta:.3e}")
print(f"|dm/dt|^2 = {speed2:.4e} s^-2")
print(f"pumped spin current along the axis = {spin_z:.4e} J/m^2")
print(f"pumped energy current = {power:.2f} W/m^2 = {power*0.1:.3f} mW/cm^2")
print(f"0.5 ns free decay: magnetic energy lost = {lost:.6e} J/m^2")
print(f"0.5 ns free decay: energy pumped = {sent:.6e} J/m^2")
print(f"cone angle after 0.5 ns = {np.degrees(cone_end):.4f} degrees")
print(f"damping read from the decay = {alpha_seen:.6f}")
print("NEGLECTED EFFECTS")
print(f"photon energy = {hbar*omega/e*1e6:.2f} microeV; kT at {T:.0f} K = {kT*1e3:.2f} meV")
print(f"thermal change of g_r = {100*(g_hot/g.real-1):.4f} percent")
print(f"g_r of the finite film = {g_film.real:.3f} nm^-2")
print(f"finite-thickness change = {100*(g_film.real/g.real-1):.2f} percent")
print(f"Pt (rough): {sigma/1e6:.1f} MS/m, spin length {lam*1e9:.1f} nm, {d_pt*1e9:.1f} nm thick")
print(f"Pt spin load = {load_pt/1e18:.2f} nm^-2; backflow factor = {back:.3f}")
print(f"interface (rough): {AR*1e15:.1f} fohm m^2, loss parameter {delta:.1f}")
print(f"load with interface = {load_both/1e18:.2f} nm^-2; factor = {back_both:.3f}")
print(f"energy current by simple backflow rule (outside its range) = {power*back:.2f} W/m^2")
print(f"same rule with interface resistance and spin loss = {power*back_both:.2f} W/m^2")
print(f"bulk damping (rough) {alpha_bulk:.3f}: loss = {scale/gamma*alpha_bulk*speed2:.2f} W/m^2")
print("success")
```

Printed output:

```
TESTS (energy current in units of hbar w^2)
test film: Fermi energy 5.0 eV, splitting 2.0 eV, cone 0.6 rad
closed film width 0.30 nm, open film width 0.60 nm
closed film: G_r = 0.74462, G_i = -0.96684
closed film: exact 0.018891, formula 0.018892
open film: G_r = 0.81454, G_i = -0.98007
open film: exact 0.020665, formula 0.020666
open film, G_r without transmission term: 0.99976
closed film at kT = 0.02 eV: exact 0.018894, formula 0.018894
noncircular motion: sideband sum 0.0034300, formula 0.0034300
EXAMPLE INPUTS
Fermi energy 5.0 eV; potentials along/against m 1.0/-1.0 eV
film thickness 5.0 nm; M_s 800 kA/m
frequency 10.0 GHz; cone angle 5.0 degrees
gamma = 1.76086e+11 rad/(s T)
EXAMPLE RESULTS
Sharvin conductance per spin = 10.443 nm^-2
g_r = 10.417 nm^-2; g_i = -0.496 nm^-2
applied field = 1.3583 T
interfacial damping alpha' = 0.003848
reactive coefficient beta = -1.832e-04
|dm/dt|^2 = 2.9988e+19 s^-2
pumped spin current along the axis = 4.1724e-08 J/m^2
pumped energy current = 2621.58 W/m^2 = 262.158 mW/cm^2
0.5 ns free decay: magnetic energy lost = 1.161869e-06 J/m^2
0.5 ns free decay: energy pumped = 1.161869e-06 J/m^2
cone angle after 0.5 ns = 4.4321 degrees
damping read from the decay = 0.003848
NEGLECTED EFFECTS
photon energy = 41.36 microeV; kT at 300 K = 25.85 meV
thermal change of g_r = -0.0000 percent
g_r of the finite film = 9.785 nm^-2
finite-thickness change = -6.07 percent
Pt (rough): 5.0 MS/m, spin length 1.5 nm, 5.0 nm thick
Pt spin load = 42.91 nm^-2; backflow factor = 0.805
interface (rough): 1.0 fohm m^2, loss parameter 1.0
load with interface = 14.93 nm^-2; factor = 0.589
energy current by simple backflow rule (outside its range) = 2109.49 W/m^2
same rule with interface resistance and spin loss = 1544.24 W/m^2
bulk damping (rough) 0.007: loss = 4768.54 W/m^2
success
```
